# Transistors with no trap-induced shift at a mean of five traps

## Problem

A p-channel silicon transistor is held at negative gate bias and raised temperature. Traps in and near its gate oxide capture positive charge, and the magnitude of the threshold voltage grows. This is bias-temperature instability. In a small transistor the traps are few enough to count, and their number differs from one transistor to the next.

Consider many nominally identical transistors with these rough typical values for a small, stressed device:

- gate width 50 nm and gate length 20 nm;
- an oxide electrically equivalent to 1.0 nm of SiO2, with relative permittivity \(\kappa=3.9\);
- an active-trap density of \(5\times10^{11}\ \mathrm{cm^{-2}}\).

A trap is called active if it was neutral in the fresh transistor and is charged when the threshold is read. Traps already charged in the fresh transistor are assumed to stay charged, so they do not contribute to the shift. The number \(N\) of active traps in a transistor follows a Poisson law. The shift is the change in one transistor between its fresh and its stressed state, so differences between the fresh threshold voltages do not enter.

(a) What fraction of the transistors has no trap-induced shift?

(b) How many such transistors should be found in a sample of 1000, and with what scatter?

(c) How does the answer change if the mean varies between transistors, if some traps discharge before the reading, or if the instrument resolves only 1 mV?

## What has to be counted

The gate area is \(A=50\times20=1000\ \mathrm{nm^2}\). Since \(1\ \mathrm{nm^2}=10^{-14}\ \mathrm{cm^2}\), this is \(10^{-11}\ \mathrm{cm^2}\), and the mean number of active traps is

\[
\mu=(5\times10^{11}\ \mathrm{cm^{-2}})(10^{-11}\ \mathrm{cm^2})=5 .
\]

Let trap \(i\) change the magnitude of the threshold voltage by \(v_i\), and assume that the shifts of different traps simply add, which is only approximate when traps lie close together. The total shift is then

\[
\Delta V=\sum_{i=1}^{N}v_i ,\qquad v_i>0 .
\]

All the charges have the same sign, so the terms cannot cancel. If \(N\ge1\), the sum is positive; if \(N=0\), it is zero. Hence

\[
P(\Delta V=0)=P(N=0).
\]

The sizes of the individual shifts have dropped out. They return in part (c), where the instrument cannot tell a small shift from none. If traps of both signs were present, a shift near zero could also arise by compensation, and counting empty transistors would no longer be enough.

## First estimate by scaling

Let \(f(m)\) be the probability that a piece of gate with mean trap number \(m\) is empty. Two neighbouring pieces together are empty if both are empty. For independent traps the probabilities multiply, while the means add:

\[
f(m_1+m_2)=f(m_1)\,f(m_2).
\]

The empty fraction therefore falls geometrically as the area grows at fixed trap density.

Cut the gate into ten equal strips, each 5 nm by 20 nm. Each has a mean of \(5/10=0.5\) traps, so

\[
f(5)=[f(0.5)]^{10}.
\]

For a strip with a small mean, the probability of being occupied is roughly the mean itself. This gives \(f(0.5)\approx1-0.5=0.5\), and

\[
f(5)\approx\left(\tfrac12\right)^{10}=\frac{1}{1024}\approx0.1\ \text{percent}.
\]

The direction of the error is known in advance. A strip with one trap adds 1 both to the count of occupied strips and to the count of traps. A strip with two traps adds 1 to the first and 2 to the second. The probability of being occupied therefore cannot exceed the mean, so \(f(0.5)\ge0.5\). The estimate of 0.1 percent is a lower bound.

## Exact solution

**The Poisson law.** Suppose that the gate contains \(M\) possible trap sites, each active independently with probability \(\mu/M\). The mean number of active traps is then \(M(\mu/M)=\mu\). There are \(M!/[n!(M-n)!]\) ways to choose which \(n\) sites are active, so

\[
P_M(n)=\frac{M!}{n!\,(M-n)!}\left(\frac{\mu}{M}\right)^n\left(1-\frac{\mu}{M}\right)^{M-n}.
\]

Collect the factors as

\[
P_M(n)=\frac{\mu^n}{n!}\;\frac{M(M-1)\cdots(M-n+1)}{M^n}\;\left(1-\frac{\mu}{M}\right)^{-n}\left(1-\frac{\mu}{M}\right)^{M}.
\]

Let \(M\) grow with \(n\) and \(\mu\) fixed. The second factor is a product of \(n\) terms that each tend to 1, and the third factor also tends to 1. For the last factor, use \(\ln(1-x)=-x-x^2/2-\dots\) with \(x=\mu/M\):

\[
M\ln\left(1-\frac{\mu}{M}\right)=-\mu-\frac{\mu^2}{2M}-\dots\;\longrightarrow\;-\mu .
\]

The result is the Poisson law,

\[
P(n)=e^{-\mu}\frac{\mu^n}{n!}.
\]

It is normalized, because \(\sum_n\mu^n/n!=e^{\mu}\). Its mean is

\[
\langle N\rangle=e^{-\mu}\sum_{n\ge1}\frac{n\,\mu^n}{n!}
=\mu\,e^{-\mu}\sum_{n\ge1}\frac{\mu^{n-1}}{(n-1)!}=\mu .
\]

In the same way \(\langle N(N-1)\rangle=\mu^2\), so the variance is \(\mu^2+\mu-\mu^2=\mu\).

**Answer to (a).** At \(n=0\) both \(\mu^0\) and \(0!\) equal 1. Therefore

\[
P(0)=e^{-\mu}=e^{-5}=\frac{1}{148.4132}=0.006738 ,
\]

which is 0.674 percent, or about 0.7 percent. The fraction with one trap is larger by the factor \(\mu\): \(P(1)=5P(0)=3.37\) percent.

The law can be compared with a direct count. Two million traps were placed at random positions over an array of 400 000 gates, which makes five per gate on average. The fraction of gates left without a shift was 0.682 percent. The expected statistical error of such a count is about \(\sqrt{0.0067/400\,000}\approx0.00013\), or 0.013 percentage points, and the difference from 0.674 percent is smaller than that. The counted one-trap fraction was 3.39 percent.

**Answer to (b).** Give each of \(K\) independent transistors the value 1 if it is unshifted and 0 otherwise. With \(p=P(0)\), this value has mean \(p\). Its square equals itself, so its variance is \(p-p^2=p(1-p)\). Means and variances of independent quantities add. For \(K=1000\),

\[
Kp=6.74,\qquad \sqrt{Kp(1-p)}=2.59 .
\]

A sample of 1000 should contain about \(7\pm3\) unshifted transistors. Finding four or nine would not contradict a mean of five traps. The 0.7 percent is a property of the whole population, and a sample of 100 will often contain no unshifted transistor at all.

## Comparison of the two

The scaling estimate has the right structure: the exact result \(f(m)=e^{-m}\) satisfies \(f(m_1+m_2)=f(m_1)f(m_2)\). Its fault lies in the value used for one strip. The exact value is \(e^{-0.5}=0.61\), where the estimate took 0.5. This modest error is raised to the tenth power. In logarithms,

\[
10\ln(0.5)=-6.93\quad\text{against}\quad 10\times(-0.5)=-5 ,
\]

so the estimate is too small by the factor \(e^{1.93}\approx7\).

Finer strips cure this. With \(S\) strips the estimate is \((1-\mu/S)^S\), and the expansion above shows that it differs from \(e^{-\mu}\) by a factor of about \(e^{-\mu^2/(2S)}\) when \(S\gg\mu^{3/2}\), so that the next term in the exponent, \(-\mu^3/(3S^2)\), is also small. Fifty strips give \(0.9^{50}\approx0.5\) percent. The correction disappears as the strips become so small that double occupation can be neglected.

Another quick estimate replaces the Poisson law by a normal curve of the same mean and variance, both equal to 5. The area under this curve between \(-0.5\) and \(0.5\) is 1.51 percent, more than twice the exact value. The reason can be read from the height of the curve at zero,

\[
\frac{1}{\sqrt{2\pi\mu}}\exp\left[-\frac{(0-\mu)^2}{2\mu}\right]=\frac{e^{-\mu/2}}{\sqrt{2\pi\mu}} .
\]

The exponent is \(-\mu/2\) where the exact one is \(-\mu\). The ratio of this height to the exact value is \(e^{\mu/2}/\sqrt{2\pi\mu}\), and the ratio for the area is a few percent larger. Raising the mean above five improves the normal curve near its centre but makes it worse, in relative terms, at zero.

The multiplication rule also gives the effect of gate size. If width and length are both halved at the same trap density, the mean falls to \(5/4\), and the empty fraction becomes the fourth root of the old one. Two successive square roots of 0.0067 give 0.082 and then 0.29. About 29 percent of the smaller transistors would have no shift. In the opposite limit of a large gate, an unshifted transistor becomes exponentially rare.

## Part (c): when the conditions change

**A finite number of sites.** If there is one possible site per \(\mathrm{nm^2}\), then \(M=1000\), and

\[
\left(1-\frac{5}{1000}\right)^{1000}=0.665\ \text{percent}.
\]

The relative change from 0.674 percent is about \(-\mu^2/(2M)=-25/2000\), or \(-1.25\) percent. The Poisson limit is good enough here.

**A mean that varies between transistors.** Gate dimensions and trap density are not identical everywhere. Let the mean \(m\) of a transistor follow a gamma distribution with average \(\mu\) and relative standard deviation \(s\). Its density is

\[
g(m)=\frac{m^{k-1}e^{-m/\theta}}{\Gamma(k)\,\theta^k},\qquad k=\frac1{s^2},\quad \theta=\mu s^2 ,
\]

because this distribution has mean \(k\theta=\mu\) and variance \(k\theta^2=\mu^2s^2\). Averaging the empty fraction \(e^{-m}\) changes the exponent from \(m/\theta\) to \(m(1+\theta)/\theta\), and the integral gives

\[
\int_0^\infty e^{-m}g(m)\,dm=(1+\theta)^{-k}=(1+\mu s^2)^{-1/s^2}.
\]

For \(s=0.20\) this is \(1.2^{-25}=1.05\) percent. The fraction rises because \(e^{-m}\) is a convex function: transistors with a low mean add more empty cases than those with a high mean take away. The trap numbers in the whole population then no longer follow one Poisson law, although their average is still five.

**Discharge before the reading.** Suppose that the mean of five refers to the end of the stress, and that each trap has discharged independently with probability \(r\) before the threshold is read. A transistor with \(n\) traps then shows no shift with probability \(r^n\). Summing over \(n\),

\[
\sum_{n\ge0}e^{-\mu}\frac{\mu^n}{n!}r^n=e^{-\mu}e^{\mu r}=e^{-(1-r)\mu}.
\]

With \(r=0.20\) the effective mean is 4.00, and the unshifted fraction is 1.83 percent. A loss of one trap in five multiplies the answer by \(e\). The mean and the fraction must therefore refer to the same moment. In part (a) they do, because active traps were defined by their charge at the reading.

**Finite resolution.** This requires the size of the shifts. Spread one elementary charge \(e\) at the silicon interface over the gate area. The sheet charge \(e/A\) changes the oxide field by \(e/(\kappa\varepsilon_0A)\), and over the oxide thickness \(t\) this corresponds to the gate voltage

\[
\eta=\frac{e\,t}{\kappa\varepsilon_0A}
\qquad\left(\text{in Gaussian units }\ \eta=\frac{4\pi e\,t}{\kappa A}\right).
\]

With \(e/\varepsilon_0=18.1\ \mathrm{V\,nm}\),

\[
\eta=\frac{18.1\times1.0}{3.9\times1000}\ \mathrm{V}=4.64\ \mathrm{mV}.
\]

Take \(\eta\) as the mean shift per trap, and let individual shifts follow an exponential distribution with this mean. This is an assumed description of the wide spread that arises when current flows unevenly under the gate. Varying the trap depth in a uniform charge-sheet picture would not produce it, since no shift could then exceed \(\eta\). The mean total shift is \(\mu\eta=23.2\) mV. An exponential distribution of mean \(\eta\) has variance \(\eta^2\). For given \(N\) the total shift thus has mean \(N\eta\) and variance \(N\eta^2\). The average of this variance is \(\mu\eta^2\), and the fluctuation of \(N\eta\) adds another \(\mu\eta^2\). The standard deviation is \(\eta\sqrt{2\mu}=14.7\) mV.

Now let \(x=\delta/\eta\), where \(\delta=1.0\) mV is the resolution. In units of \(\eta\), one shift has the density \(e^{-u}\). The sum of \(n\) shifts has the density \(u^{n-1}e^{-u}/(n-1)!\). This holds for \(n=1\), and adding one more shift gives

\[
\int_0^u\frac{w^{n-1}e^{-w}}{(n-1)!}\,e^{-(u-w)}\,dw=\frac{u^n e^{-u}}{n!},
\]

which is the same form with \(n\) raised by one. The probability \(F_n(x)\) that \(n\) traps together stay below the resolution is the integral of this density from 0 to \(x\). The first two are

\[
F_1=1-e^{-x},\qquad F_2=1-(1+x)e^{-x}.
\]

The apparent unshifted fraction is

\[
P(\Delta V<\delta)=P(0)+\sum_{n\ge1}P(n)F_n(x).
\]

Here \(x=1/4.64=0.216\) and \(F_1=0.194\). Transistors with one trap add \(3.37\times0.194=0.65\) percentage points, nearly as much as the empty ones. Those with two or more add about 0.19. The total is 1.52 percent, and the random count described above, with exponential shifts, gave 1.54 percent. With this distribution of shifts, an instrument that records every shift below 1 mV as zero would thus report more than twice as many unshifted transistors as there are. For small \(x\), \(F_1\approx x\), and the one-trap term is about \(\mu x\,P(0)\). The excess is therefore negligible only if \(\delta\ll\eta/\mu\), which is 0.93 mV here. If \(\eta\) is doubled with the resolution held fixed, the figure falls to 1.07 percent, because fewer charged transistors hide below 1 mV.

## The model beside real devices

The gate size, oxide thickness and trap density used here are rough values for a small, stressed planar transistor. A fin-shaped or gate-all-around device has a different effective area, and the mean must be found for that geometry. The charge-sheet value of \(\eta\) is a scale, not a prediction for a given trap: current in a small channel flows unevenly, and a trap above a narrow current path can cause a much larger shift, while one away from such a path, or screened by a nearby source or drain, causes a smaller one. The mean shift per trap therefore need not equal \(\eta\) either. This leaves \(P(0)\) unchanged but affects what an instrument resolves. Among the assumptions that need checking in a measurement are a common mean, since gate dimensions and trap density can vary, and a fixed trap charge up to the reading, since part of the charge can be lost soon after the stress is removed. For the illustrative sizes chosen here, a gamma-distributed 20 percent spread of the mean moves the answer from 0.67 to 1.05 percent (a normal spread of the same width gives \(e^{-\mu+\mu^2s^2/2}=1.11\) percent), and a 20 percent discharge moves it to 1.83 percent. Each figure changes one condition with the others held fixed. The value of 0.7 percent thus belongs to a Poisson mean of five newly charged traps at the moment of reading, with shifts of one sign and, if single shifts are exponentially distributed, a resolution much finer than \(\eta/\mu\), the mean shift per trap divided by the mean trap number. The values used are collected in the numerical output.

## Computed values

```
Gate width: 50 nm
Gate length: 20 nm
Gate area: 1000 nm2
Equivalent oxide thickness: 1.0 nm
Relative permittivity of SiO2: 3.9
Active-trap density: 5.0e+11 cm^-2
Mean trap number mu: 5.000
Sum of weights mu^n/n!: 148.4132
Fraction with no trap: 0.006738
Fraction with no trap: 0.674 percent
Fraction with one trap: 3.37 percent
Gates in random experiment: 400000
Traps in random experiment: 2000000
Counted unshifted fraction: 0.682 percent
Counted one-trap fraction: 3.39 percent
Sample size: 1000 transistors
Expected unshifted in sample: 6.74
Scatter of that number: 2.59
Normal-curve shortcut: 1.51 percent
Mean shift per trap eta: 4.64 mV
Mean total shift: 23.2 mV
Standard deviation of shift: 14.7 mV
Possible sites per gate: 1000
No trap, finite sites: 0.665 percent
Relative spread of mean: 20 percent
No trap, spread mean: 1.05 percent
Traps recovered at readout: 20 percent
Mean after recovery: 4.00
No trap after recovery: 1.83 percent
Instrument resolution: 1.0 mV
Shift below resolution: 1.52 percent
Same, counted: 1.54 percent
Same, eta doubled: 1.07 percent
```
